# Ionisation rate of ground-state hydrogen in a weak static electric field: test program

```python
# Weak-field ionisation of the hydrogen ground state, atomic units.
# H = -Laplacian/2 - 1/r + F z, resonance E = E0 - i Gamma/2.
# Result under test: Gamma -> w(F) = (4/F) exp(-2/(3F)) as F -> 0.
# xi = r+z, eta = r-z, psi = f1(xi) f2(eta)/sqrt(pi), f(0) = 1, chi = sqrt(eta) f2,
# (x f')' + (E x/2 + sign F x^2/4 + beta) f = 0, sign -1 (xi, beta1), +1 (eta, beta2),
# beta1 + beta2 = 1, chi'' = kappa^2 chi, eta2 = outer turning point, eta0 = matching
# point, P = [2 kappa(eta0) eta0 exp(-eta0) exp(-2 int kappa)] / w(F).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.special import airy, eval_genlaguerre, roots_laguerre
from scipy.linalg import lu_factor, lu_solve
from scipy.constants import physical_constants as pc

# ---------- geometry, separation, inner solution (symbolic) ----------
xi, eta, ph, Fs = sp.symbols('xi eta phi F', positive=True)
X, Y, Z, Es, bs = sp.symbols('X Y Z E b', real=True)
pos = sp.Matrix([sp.sqrt(xi*eta)*sp.cos(ph), sp.sqrt(xi*eta)*sp.sin(ph), (xi-eta)/2])
jac = pos.jacobian([xi, eta, ph])
metric = (jac.T*jac).applyfunc(sp.simplify)
expected = sp.diag((xi+eta)/(4*xi), (xi+eta)/(4*eta), xi*eta)
assert (metric-expected).applyfunc(sp.simplify) == sp.zeros(3, 3)
assert sp.simplify(metric[0, 0]*metric[2, 2]/metric[1, 1]-eta**2) == 0
assert sp.simplify(metric.det()-(xi+eta)**2/16) == 0
trial = sp.exp(-xi/3)*sp.sin(eta)*(1+xi*eta**2)
rad = sp.sqrt(X**2+Y**2+Z**2)
cart = trial.subs({xi: rad+Z, eta: rad-Z}, simultaneous=True)
lap_cart = sum(sp.diff(cart, v, 2) for v in (X, Y, Z)).subs({X: 0.7, Y: -0.4, Z: 0.9})
r0 = (0.49+0.16+0.81)**0.5
lap_par = (4/(xi+eta)*(sp.diff(xi*sp.diff(trial, xi), xi)
           + sp.diff(eta*sp.diff(trial, eta), eta))).subs({xi: r0+0.9, eta: r0-0.9})
assert abs(float(lap_cart)-float(lap_par)) < 1e-10
f = sp.Function('f')(eta)
kap2 = -Es/2-bs/eta-1/(4*eta**2)-Fs*eta/4
lhs = sp.diff(sp.sqrt(eta)*f, eta, 2)-kap2*sp.sqrt(eta)*f
rhs = (sp.diff(eta*sp.diff(f, eta), eta)+(Es*eta/2+Fs*eta**2/4+bs)*f)/sp.sqrt(eta)
assert sp.simplify(lhs-rhs) == 0
def ground_average(g):
    return sp.integrate(sp.expand(g*(xi+eta)/2)*sp.exp(-xi-eta), (xi, 0, sp.oo), (eta, 0, sp.oo))
assert ground_average(sp.Integer(1)) == 1
for sign in (-1, 1):
    f_in = sp.exp(-eta/2)*(1+sign*Fs*(eta/2+eta**2/8))
    res = sp.diff(eta*sp.diff(f_in, eta), eta) + \
        (-eta/4+sign*Fs*eta**2/4+sp.Rational(1, 2)-sign*Fs/2)*f_in
    assert sp.simplify(res.subs(Fs, 0)) == 0
    assert sp.simplify(sp.diff(res, Fs).subs(Fs, 0)) == 0
E2 = float(ground_average((xi-eta)/2*(eta/2+eta**2/8-xi/2-xi**2/8)))

# ---------- Airy connection ----------
t = 10.0
zeta = 2/3*t**1.5
ai, aip, bi, bip = airy(t)
assert abs((bi+1j*ai)*np.sqrt(np.pi)*t**0.25*np.exp(-zeta)-1) < 5e-3   # next term 5/(72 zeta)
ai, aip, bi, bip = airy(-t)
assert abs((bi+1j*ai)*np.sqrt(np.pi)*t**0.25*np.exp(-1j*(zeta+np.pi/4))-1) < 5e-3
assert abs(((bi-1j*ai)*(-(bip+1j*aip))).imag-1/np.pi) < 1e-12

# ---------- barrier integral by quadrature ----------
def barrier(F, e0, E=-0.5, beta=0.5):
    """returns kappa(eta0), 2 int_eta0^eta2 kappa, eta2"""
    with mp.workdps(30):
        F, e0, E, beta = mp.mpf(F), mp.mpf(e0), mp.mpf(E), mp.mpf(beta)
        k2 = lambda x: -E/2-beta/x-1/(4*x*x)-F*x/4
        e2 = mp.findroot(k2, 1/F-4*beta)
        pts = [e0*(e2/e0)**(mp.mpf(j)/6) for j in range(6)]+[e2]
        return mp.sqrt(k2(e0)), 2*mp.re(mp.quad(lambda x: mp.sqrt(k2(x)), pts)), e2
def ln_P(F, e0, E=-0.5, beta=0.5):
    with mp.workdps(30):
        k0, act, _ = barrier(F, e0, E, beta)
        F, e0 = mp.mpf(F), mp.mpf(e0)
        return mp.log(2*k0*e0)-e0-act+2/(3*F)-mp.log(4/F)
mp.mp.dps = 30
s0 = mp.sqrt(1-mp.mpf('0.1'))
assert abs(mp.quad(lambda x: 1/(x*mp.sqrt(1-x/100)), [10, 30, 100])-mp.log((1+s0)/(1-s0))) < 1e-12
print("matching tests, eta0 = F^(-1/3), all a.u.")
for Fv in (1e-4, 1e-6, 1e-8):
    e0 = Fv**(-1/3)
    Fm = mp.mpf(Fv)
    rem = barrier(Fv, e0)[1]-(2/(3*Fm)-e0-mp.log(4/(Fm*e0)))
    lp = ln_P(Fv, e0)
    assert abs(rem-(-1/e0+Fv*e0**2/4)) < 4/e0**2
    assert abs(lp+Fv*e0**2/4) < 4/e0**2
    print(f"F={Fv:.0e} eta0={e0:.1f} remainder={float(rem):.5f} lnP={float(lp):.5f}")
lp_far = ln_P(1e-6, 2000.0)
assert abs(lp_far+1e-6*2000**2/4) < 0.01
print(f"F=1e-6 eta0=2000 (outside window): lnP={float(lp_far):.4f}")
lp_ref = ln_P(1e-6, 100.0)
lp_nocoul = ln_P(1e-6, 100.0, beta=0.0)
assert abs(lp_nocoul-np.log(1e-4/4)) < 0.02
print(f"F=1e-6 eta0=100 no beta/eta term: lnP={float(lp_nocoul):.4f}, ln(F eta0/4)={np.log(1e-4/4):.4f}")
d_beta = float(ln_P(1e-6, 100.0, beta=0.5-0.5e-6)-lp_ref)
d_E = float(ln_P(1e-6, 100.0, E=mp.mpf(-0.5)+E2*mp.mpf(1e-6)**2)-lp_ref)
assert abs(d_beta/(-1e-6*np.log(4e4))-1) < 0.05
assert abs(d_E) < 10e-6
print(f"F=1e-6 eta0=100 change of lnP: beta2 shift {d_beta:.3e}, E shift {d_E:.3e}")

# ---------- exact resonance from the power series ----------
mp.mp.dps = 90
def series_terms(x, E, beta, sign, F):
    c1, c2, c3 = beta*x, E*x*x/2, sign*F*x**3/4
    t0, t1, t2 = mp.mpc(1), mp.mpc(0), mp.mpc(0)
    terms, n, nmin = [t0], 0, int(abs(x))
    while True:
        t0, t1, t2 = -(c1*t0+c2*t1+c3*t2)/(n+1)**2, t0, t1
        terms.append(t0)
        n += 1
        if n > nmin and n % 10 == 0 and max(mp.mag(t0), mp.mag(t1), mp.mag(t2)) < -200:
            return terms
def resonance(F):
    x1 = mp.mpf(50)
    x2 = (1+(75*F)**(mp.mpf(2)/3)*mp.expjpi(mp.mpf(1)/3))/F  # outgoing/incoming ~ e^-50
    g1 = lambda E, b: mp.fsum(series_terms(x1, E, b, -1, F))
    g2 = lambda E, b: mp.fsum(series_terms(x2, E, 1-b, 1, F))
    E, b, h = mp.mpc(-0.5+E2*F*F), mp.mpc(0.5+F/2), mp.mpf(10)**(-35)
    for _ in range(14):
        u, v = g1(E, b), g2(E, b)
        uE, ub = (g1(E+h, b)-u)/h, (g1(E, b+h)-u)/h
        vE, vb = (g2(E+h, b)-v)/h, (g2(E, b+h)-v)/h
        det = uE*vb-ub*vE
        dE, db = (u*vb-v*ub)/det, (uE*v-vE*u)/det
        E, b = E-dE, b-db
        if abs(dE)+abs(db) < 1e-28:
            return E, b
    raise AssertionError("Newton iteration did not converge")
def w_formula(F):
    return 4/F*mp.exp(-2/(3*F))
names = ['0.008', '0.01', '0.0125', '0.016', '0.02', '0.025', '0.05']
sol = {s: resonance(mp.mpf(s)) for s in names}
gam = {s: -2*sol[s][0].imag for s in names}
ratio = {s: float(gam[s]/w_formula(mp.mpf(s))) for s in names}
print("F, Re E (Eh), exact Gamma, w formula (a.u.), Gamma/w")
for s in names:
    print(f"{s} {float(sol[s][0].real):.9f} {float(gam[s]):.5e} "
          f"{float(w_formula(mp.mpf(s))):.5e} {ratio[s]:.5f}")
stark = float((sol['0.008'][0].real+0.5)/mp.mpf('0.008')**2)
bshift = float((0.5-sol['0.008'][1].real)/mp.mpf('0.008'))
assert abs(stark-E2) < 0.01 and abs(bshift+0.5) < 5e-3
print(f"second-order coefficient E2 = {E2:.4f}; (ReE+1/2)/F^2 at F=0.008 = {stark:.4f}")
print(f"(beta2-1/2)/F at F=0.008 = {bshift:.4f}")

Fa = np.array([float(s) for s in names[:6]])
Ra = np.array([ratio[s] for s in names[:6]])
p6, p5 = np.polyfit(Fa/0.01, Ra, 5), np.polyfit(Fa[:5]/0.01, Ra[:5], 4)
assert abs(p6[-1]-1) < 1e-4 and abs(p5[-1]-1) < 1e-4
assert abs(p6[-2]-p5[-2])/0.01 < 0.02
print(f"Gamma/w extrapolated to F=0: {p6[-1]:.6f}; slope in F (last digit uncertain): {p6[-2]/0.01:.3f}")
u = Fa/0.014
A = np.array([-1/u, -np.log(u), np.ones(6), u, u**2, u**3]).T
c = np.linalg.solve(A, np.array([float(mp.log(gam[s])) for s in names[:6]]))
a_fit, b_fit = c[0]*0.014, c[1]
C_fit = np.exp(c[2]+b_fit*np.log(0.014))
# tolerances reflect the omitted F^4 and F^5 terms of ln Gamma
assert abs(a_fit-2/3) < 5e-4 and abs(b_fit-1) < 0.03 and abs(C_fit/4-1) < 0.15
print(f"interpolation, leading factor C F^-b exp(-a/F): a={a_fit:.5f} b={b_fit:.3f} C={C_fit:.2f}")

# ---------- flux identity and WKB transmission on the exact solution ----------
nodes, wts = np.polynomial.legendre.leggauss(40)
def moments(terms, xmax):
    rev = terms[::-1]
    I = J = mp.mpf(0)
    for nd, wt in zip(nodes, wts):
        uu = mp.mpf((nd+1)/2)
        val = abs(mp.polyval(rev, uu))**2*wt*xmax/2
        I, J = I+val, J+val*uu*xmax
    return I, J
def chi_flux(terms):   # Im(chi* chi') = eta Im(f* f') at the point where the series is summed
    return (mp.conj(mp.fsum(terms))*mp.fsum([n*a for n, a in enumerate(terms)])).imag
for s in ('0.05', '0.02'):
    F = mp.mpf(s)
    E, b = sol[s]
    ec = 1.5/F
    I1, J1 = moments(series_terms(mp.mpf(40), E, b, -1, F), 40)
    tc = series_terms(ec, E, 1-b, 1, F)
    I2, J2 = moments(tc, ec)
    norm = (J1*I2+I1*J2)/2
    assert abs(gam[s]*norm/(2*I1*chi_flux(tc))-1) < 1e-9
    print(f"F={s} eta_c={float(ec):.0f}: I1={float(I1):.5f} N={float(norm):.5f} "
          f"Im(chi* chi')={float(chi_flux(tc)):.5e}")
assert abs(I1-1) < 2*F and abs(norm-1) < 25*F*F
F = mp.mpf('0.01')
E, b = sol['0.01']
chi0_sq = 20*abs(mp.fsum(series_terms(mp.mpf(20), E, 1-b, 1, F)))**2
k0, act, _ = barrier(F, 20, E.real, 1-b.real)
wkb_ratio = chi_flux(series_terms(mp.mpf(150), E, 1-b, 1, F))/(k0*chi0_sq*mp.exp(-act))
assert abs(wkb_ratio-1) < 0.03
print(f"F=0.01 eta0=20: exact flux / WKB-transmitted flux = {float(wkb_ratio):.4f}")

# ---------- complex scaling in a spherical basis, no parabolic separation ----------
Fc, nr, nl, lam, theta = 0.05, 50, 20, 2.5, 0.5
x, w = roots_laguerre(60)
nn = np.arange(nr)
nrm = 1/np.sqrt((nn+1.0)*(nn+2.0))
L = np.array([eval_genlaguerre(n, 2, x) for n in nn])*np.sqrt(w)*nrm[:, None]
dL = np.array([-eval_genlaguerre(n-1, 3, x) if n else 0*x for n in nn])*np.sqrt(w)*nrm[:, None]
D = (1-x/2)*L+x*dL
assert np.abs((L*x**2)@L.T-np.eye(nr)).max() < 1e-9
kin, inv2, inv1, rr = lam**2*D@D.T/2, lam**2*L@L.T, lam*(L*x)@L.T, (L*x**3)@L.T/lam
rot = np.exp(1j*theta)
H = np.zeros((nr*nl, nr*nl), complex)
for l in range(nl):
    a = slice(l*nr, (l+1)*nr)
    H[a, a] = (kin+l*(l+1)/2*inv2)/rot**2-inv1/rot
    if l+1 < nl:
        a2 = slice((l+1)*nr, (l+2)*nr)
        H[a, a2] = H[a2, a] = Fc*rot*rr*(l+1)/np.sqrt((2*l+1)*(2*l+3))
lu = lu_factor(H-(-0.5+E2*Fc**2)*np.eye(nr*nl))
v = np.zeros(nr*nl, complex)
v[0] = 1
for _ in range(30):
    v = lu_solve(lu, v)
    v /= np.linalg.norm(v)
E_cs = (v@H@v)/(v@v)
assert abs(E_cs.real-float(sol['0.05'][0].real)) < 1e-8
assert abs(-2*E_cs.imag/float(gam['0.05'])-1) < 1e-5
print(f"complex scaling F=0.05: Re E={E_cs.real:.9f} Eh, Gamma={-2*E_cs.imag:.5e} a.u.")

# ---------- worked example: hydrogen with a fixed nucleus at F = 0.02 a.u. ----------
F = 0.02
au_field = pc['atomic unit of electric field'][0]
au_time = pc['atomic unit of time'][0]
roots = np.sort(np.roots([-F, 1, -2, -1]).real)
k0, act, e2 = barrier(F, 5)
assert abs(roots[2]-float(e2)) < 1e-9
w_ex, g_ex = float(w_formula(mp.mpf('0.02'))), float(gam['0.02'])
print(f"example: F = {F} a.u. = {F*au_field:.4e} V/m")
print(f"turning points eta1={roots[1]:.4f}, eta2={roots[2]:.4f} bohr; 1/F-2={1/F-2:.1f} bohr")
print(f"window edge F^(-1/2) = {F**-0.5:.3f} bohr")
print(f"2/(3F)={2/(3*F):.4f}, exp(-2/(3F))={np.exp(-2/(3*F)):.5e}, 4/F={4/F:.1f}")
print(f"eta0=5 bohr: kappa={float(k0):.5f} 1/bohr, 2 int kappa={float(act):.4f}")
print(f"eta0=5 bohr: leading form of integral={2/(3*F)-5-np.log(4/(F*5)):.4f}, "
      f"P={float(mp.exp(ln_P(F, 5))):.4f}")
print(f"atomic unit of time = {au_time:.5e} s")
print(f"w = {w_ex:.5e} a.u. = {w_ex/au_time:.4e} 1/s, lifetime {au_time/w_ex*1e6:.2f} microsecond")
print(f"Gamma = {g_ex:.5e} a.u. = {g_ex/au_time:.4e} 1/s, lifetime {au_time/g_ex*1e6:.2f} microsecond")
print(f"Gamma/w = {g_ex/w_ex:.4f}; 1 + slope*F = {1+p6[-2]/0.01*F:.4f}")
print("no test failed")
```

Printed output:

```
matching tests, eta0 = F^(-1/3), all a.u.
F=1e-04 eta0=21.5 remainder=-0.03547 lnP=-0.01562
F=1e-06 eta0=100.0 remainder=-0.00751 lnP=-0.00269
F=1e-08 eta0=464.2 remainder=-0.00162 lnP=-0.00055
F=1e-6 eta0=2000 (outside window): lnP=-1.0023
F=1e-6 eta0=100 no beta/eta term: lnP=-10.5942, ln(F eta0/4)=-10.5966
F=1e-6 eta0=100 change of lnP: beta2 shift -1.060e-05, E shift -4.500e-06
F, Re E (Eh), exact Gamma, w formula (a.u.), Gamma/w
0.008 -0.500144229 2.99468e-34 3.21931e-34 0.93022
0.01 -0.500225560 4.07077e-27 4.45753e-27 0.91323
0.0125 -0.500352938 1.96452e-21 2.20180e-21 0.89223
0.016 -0.500579726 1.73170e-16 2.00603e-16 0.86325
0.02 -0.500909224 5.54590e-13 6.67648e-13 0.83066
0.025 -0.501429292 3.31834e-10 4.19695e-10 0.79065
0.05 -0.506105425 7.71842e-05 1.29568e-04 0.59571
second-order coefficient E2 = -2.2500; (ReE+1/2)/F^2 at F=0.008 = -2.2536
(beta2-1/2)/F at F=0.008 = -0.5002
Gamma/w extrapolated to F=0: 1.000003; slope in F (last digit uncertain): -8.918
interpolation, leading factor C F^-b exp(-a/F): a=0.66666 b=0.997 C=4.07
F=0.05 eta_c=30: I1=0.93299 N=1.05020 Im(chi* chi')=4.34407e-05
F=0.02 eta_c=75: I1=0.97154 N=1.00637 Im(chi* chi')=2.87236e-13
F=0.01 eta0=20: exact flux / WKB-transmitted flux = 0.9969
complex scaling F=0.05: Re E=-0.506105425 Eh, Gamma=7.71842e-05 a.u.
example: F = 0.02 a.u. = 1.0284e+10 V/m
turning points eta1=2.5236, eta2=47.8901 bohr; 1/F-2=48.0 bohr
window edge F^(-1/2) = 7.071 bohr
2/(3F)=33.3333, exp(-2/(3F))=3.33824e-15, 4/F=200.0
eta0=5 bohr: kappa=0.33912 1/bohr, 2 int kappa=24.5428
eta0=5 bohr: leading form of integral=24.6445, P=0.7508
atomic unit of time = 2.41888e-17 s
w = 6.67648e-13 a.u. = 2.7601e+04 1/s, lifetime 36.23 microsecond
Gamma = 5.54590e-13 a.u. = 2.2928e+04 1/s, lifetime 43.62 microsecond
Gamma/w = 0.8307; 1 + slope*F = 0.8216
no test failed
```
